Temperature exponent of phonon Poiseuille flow in a rod

**Setting**

A long crystal rod of radius R lies along z and carries heat down a small, uniform temperature gradient T′ = dT/dz < 0. Its phonons form three branches with the same linear dispersion ω = vk, and v does not depend on temperature. Normal collisions conserve energy and total crystal momentum; their free path is l_N. Resistive collisions destroy crystal momentum; their free path is l_R. The side wall is diffuse: a phonon leaving it has no memory of its earlier direction.

The conductivity is κ = −q̄/T′, where q̄ is the axial heat flux averaged over the cross-section. The algebra uses atomic units, so ħ = 1, with k_B kept. The unit vector along k is n, angle brackets are averages over its directions, and n₀ = 1/[exp(ω/k_BT) − 1]. Sums over phonon states per unit volume are written

S{A} = 3 ∫ d³k/(2π)³ A.

Parts (a) to (d) concern the ideal regime: l_N much smaller than R, resistive collisions negligible, and T far below the Debye temperature.

**(a) Find the heat capacity C per unit volume, and show that the phonon pressure obeys dP/dT = C/3.**

*Answer.* At low temperature the Bose factor cuts off the integral well before the largest lattice wave number, so the upper limit may be taken to infinity. With x = vk/(k_BT), the energy density is

E = S{vk n₀} = [3/(2π²)] ∫ k² dk vk n₀
 = [3(k_BT)⁴/(2π²v³)] ∫₀^∞ x³ dx/(eˣ − 1).

Expanding 1/(eˣ − 1) as Σ e^(−mx), with m = 1, 2, …, turns the integral into 6 Σ 1/m⁴ = π⁴/15. Therefore

E = π²(k_BT)⁴/(10v³),
C = dE/dT = (2π²/5) k_B (k_BT/v)³.

Thus C ∝ T³ and E = CT/4. When ħ is restored, v in the last bracket becomes ħv.

Pressure is the flux along z of z-momentum. A phonon carries momentum k n_z at velocity v n_z, so

P = S{vk n_z² n₀} = E/3, because ⟨n_z²⟩ = 1/3.

Differentiation gives dP/dT = C/3. The hot end has the higher phonon pressure, and this drives the flow.

**(b) Normal collisions alone leave a drifting distribution unchanged. Find its heat flux and momentum density to first order in the drift velocity u along z.**

*Answer.* Since energy and crystal momentum are both conserved, the equilibrium distribution may contain a multiplier for each:

f_d = 1/{exp[(ω − k_z u)/k_BT] − 1} = n₀(ω − k_z u).

For u ≪ v, a Taylor expansion gives

f_d = n₀ + w k_z u, with w = −∂n₀/∂ω > 0.

Both requested quantities contain M = S{k²w}. To express M through C, note that n₀ depends on ω/T alone, so ∂n₀/∂T = (ω/T)w. Hence

C = S{ω ∂n₀/∂T} = (v²/T) S{k²w} = v²M/T,
M = CT/v².

The equilibrium part carries no heat. The drift part gives

q = S{vk · v n_z · w k n_z u} = v²M⟨n_z²⟩u = CTu/3.

The momentum density is

g = S{k n_z · w k n_z u} = (M/3)u = ρu,
ρ = CT/(3v²).

Here q = v²g: heat flux and crystal momentum are proportional. Collisions that conserve momentum therefore cannot by themselves degrade the heat current. In this model the loss must come from the wall or from resistive collisions.

**(c) Use a relaxation equation for normal collisions to find the viscosity η of the phonon fluid.**

*Answer.* In a steady state,

v n·∇f = −(v/l_N)(f − f_d).

When the drift varies slowly over l_N, f on the left may be replaced by f_d:

f − f_d ≈ −l_N n·∇f_d.

Let u vary along a transverse direction x. The shear part of the departure is

δf = −l_N n_x w k n_z ∂u/∂x.

The axial temperature gradient adds a term that is even in n_x, so it does not contribute to the shear stress. The flux along x of z-momentum is

Π_zx = S{k n_z · v n_x · δf}
 = −v l_N M ⟨n_x²n_z²⟩ ∂u/∂x.

With μ = n_z, the azimuthal average of n_x² is (1 − μ²)/2. The remaining average over μ is

⟨n_x²n_z²⟩ = ½(⟨μ²⟩ − ⟨μ⁴⟩) = ½(1/3 − 1/5) = 1/15.

Comparison with Π_zx = −η ∂u/∂x yields

η = M v l_N/15 = CT l_N/(15v) = ρv l_N/5.

Frequent normal collisions make the fluid less viscous, because momentum is carried a shorter distance across the flow between collisions.

**(d) Find κ for the ideal flow. Deduce its power of temperature when l_N ∝ T⁻⁵ at fixed R.**

*Answer.* In a steady state the pressure gradient balances the divergence of the shear stress Π_zr = −η du/dr:

dP/dz + (1/r) d(rΠ_zr)/dr = 0,
η (1/r) d(r du/dr)/dr = (C/3)T′.

Multiplying by r/η and integrating once gives

r du/dr = CT′r²/(6η).

The integration constant is zero because du/dr must stay finite on the axis. For l_N ≪ R the drift at a diffuse wall vanishes to leading order, so a second integration with u(R) = 0 gives

u(r) = −[CT′/(12η)](R² − r²).

This is positive because T′ is negative: heat flows towards the cold end. The area average of R² − r² is

(2/R²) ∫₀^R (R² − r²) r dr = R²/2.

Thus ū = −CT′R²/(24η). Using q̄ = CTū/3 and then the viscosity from part (c),

κ = C²TR²/(72η) = (15/72) C v R²/l_N,

κ = (5/24) C v R²/l_N.

With v and R fixed, C contributes T³ and 1/l_N contributes T⁵. Hence

κ ∝ T³ · T⁵ = T⁸.

In the kinetic form κ = CvL/3, the effective path is L = 5R²/(8l_N). A random walk explains its form. To diffuse a distance R in steps of l_N takes about (R/l_N)² steps, and the path travelled meanwhile is about R²/l_N. The shorter the normal path, the longer crystal momentum survives before the wall removes it.

**(e) Normal collisions usually depend on frequency. Does the exponent survive if l_N ∝ ω⁻²T⁻³?**

*Answer.* The calculation in part (c) now has l_N inside the integral over k. The weight there is k²·k²w, so l_N is replaced by

l̄ = ∫ x⁴h l_N dx / ∫ x⁴h dx, h = eˣ/(eˣ − 1)².

Let l_th be the path at ω = k_BT. At fixed T, l_N = l_th x⁻², while l_th ∝ T⁻²T⁻³ = T⁻⁵. Integration by parts gives

∫₀^∞ x^p h dx = p ∫₀^∞ x^(p−1) dx/(eˣ − 1),

which is π²/3 for p = 2 and 4π⁴/15 for p = 4. Therefore

l̄/l_th = (π²/3)/(4π⁴/15) = 5/(4π²) ≈ 0.127.

This is a pure number, so l̄ ∝ T⁻⁵ and the ideal exponent is still eight. The same holds for any path of the form T⁻⁵ times a function of ω/T, provided that the viscosity integral converges and the phonons that dominate it have paths short compared with R.

The second condition is approached slowly here. Phonons with x below x_c = (l_th/R)^½ have paths longer than R. For small x the integrand x²h tends to 1, so these phonons supply a fraction of about 3x_c/π² of the viscosity integral. This estimate falls only as the square root of l_th/R.

**(f) Examine three departures from the ideal regime: long normal paths, slip at the wall, and weak resistive collisions.**

*Answer.* **Long paths.** If both free paths greatly exceed R, a phonon reaches a given point straight from the wall. It has travelled a distance s and carries the wall temperature at z − s n_z. Its occupation differs from the local n₀ by −s n_z T′ ∂n₀/∂T, so

q = −CvT′⟨s n_z²⟩ and L = 3⟨s n_z²⟩,

with an average over the cross-section as well. Let θ be the angle to the axis and write s = t/sin θ, where t is the distance travelled across the rod. The polar average is

½ ∫₀^π cos²θ dθ = π/4.

For t, divide the disc into parallel chords of length c = 2(R² − h²)^½ at distance h from the centre. Along one chord the integral of t is c²/2, so

t̄ = [1/(πR²)] ∫ 2(R² − h²) dh = 8R/(3π),

with h running from −R to R. Then L = 3(π/4)(8R/3π) = 2R, and κ = (2/3)CvR ∝ T³. The extra five powers of temperature are absent in this limit.

**Wall slip.** Phonons arriving at the wall come from roughly l_N inside the rod and still carry drift, while those leaving carry none. The mean drift at the wall is therefore not quite zero. To find its effect, write f = n₀ + w k n_z χ. The kinetic equation, now with both kinds of collision, becomes

n_⊥·∇χ + vT′/T = −(χ − u)/l_N − χ/l_R,
u = 3⟨n_z²χ⟩,

where n_⊥ is the part of n across the rod, and χ = 0 for phonons leaving the wall. This equation assumes no viscosity, parabolic profile or no-slip condition.

Its numerical solution without resistive collisions exceeds the ideal κ by factors of 1.047, 1.094 and 1.189 at l_N/R = 0.02, 0.04 and 0.08. A quadratic extrapolation to zero path gives 1.0001, which confirms the coefficient 5/24. At l_N = 10⁴R the solution gives L = 1.999R, close to the limit 2R.

For small l_N/R the correction factor is 1 + b l_N/R with b ≈ 2.33. Since l_N ∝ T⁻⁵, the local exponent becomes

d ln κ/d ln T ≈ 8 − 5b(l_N/R)/(1 + b l_N/R).

Slip raises κ but lowers its exponent: to first order the extra conductivity is proportional to CvR and grows only as T³, so its share of κ shrinks as the rod warms. Between l_N/R = 0.04 and 0.02 the computed exponent is 7.68.

**Resistive collisions.** They remove momentum density ρu at the rate v/l_R. For l_R ≫ l_N the viscosity is nearly unchanged, and the balance in part (d) becomes

η (1/r) d(r du/dr)/dr − ρvu/l_R = (C/3)T′.

After division by η, the coefficient of u is ρv/(ηl_R) = 5/(l_N l_R). Define

a² = 5R²/(l_N l_R), K = −CT′/(3η).

The solution that is finite on the axis and zero at the wall is

u = (KR²/a²)[1 − I₀(ar/R)/I₀(a)],

where I₀, I₁ and I₂ are modified Bessel functions. Its area average is

ū = (KR²/a²)[1 − 2I₁(a)/(aI₀(a))]
 = (KR²/a²) I₂(a)/I₀(a),

because I₀ − 2I₁/a = I₂. Without resistive collisions ū = KR²/8. The conductivity is therefore multiplied by

F = 8I₂(a)/[a²I₀(a)].

For small a, I₀ ≈ 1 + a²/4 and I₂ ≈ (a²/8)(1 + a²/12), so F ≈ 1 − a²/6. For large a, F → 8/a² and L → l_R: the wall no longer matters. At l_N/R = 0.02 and a² = 0.50 the kinetic equation gives a reduction factor of 0.922, against 0.923 from F.

The ideal law thus needs two separate inequalities, l_N ≪ R and 5R² ≪ l_N l_R. A resistive path merely longer than R is not enough.

**(g) A bismuth-like rod has R = 2.0 mm and v = 1200 m/s. At 3.0 K, l_N = 0.20 mm and l_R = 100 mm. Take l_N ∝ T⁻⁵ and l_R ∝ exp(40 K/T), both independent of frequency. Evaluate κ near 3 K and judge whether T⁸ would be seen.**

*Answer.* The formula in part (a), with ħ restored, gives C = 1911 J/(m³ K) at 3.0 K. Then

L = 5(2.0 mm)²/(8 × 0.20 mm) = 12.5 mm,
κ = (1911 × 1200 × 0.0125)/3 ≈ 9560 W/(m K),

or 5.96 × 10¹² eV/(s Å K). Warming the rod by 10% to 3.3 K multiplies the ideal value by 1.1⁸ = 2.14, to about 20 500 W/(m K).

The kinetic equation of part (f) includes slip and resistive collisions together. Its conductivities, in W/(m K), are:

- 2.7 K: ideal 4113; normal collisions only 5783; both kinds 5630.
- 3.0 K: ideal 9556; normal collisions only 11 820; both kinds 9963.
- 3.3 K: ideal 20 483; normal collisions only 23 478; both kinds 12 062.

At 3.0 K the full result lies just 4% above the ideal one, but this is a cancellation. Slip multiplies κ by 1.24, and resistive collisions then multiply it by 0.84. The temperature dependence reveals the difference. Over the whole interval from 2.7 to 3.3 K the mean exponent is 8.00 for the ideal law, 6.98 with slip, and 3.80 with resistive collisions as well.

Even 3.80 does not describe a power law. The full result has a mean exponent of

ln(9963/5630)/ln(3.0/2.7) = 5.4

in the lower half of the interval and

ln(12 062/9963)/ln(3.3/3.0) = 2.0

in the upper half. The cause is the rise of a², which is 0.13 at 2.7 K, 1.0 at 3.0 K and 5.4 at 3.3 K. Cooling reduces this loss but lengthens l_N, which reaches R at 1.89 K. This rod therefore has no range in which both inequalities hold strongly. It would show hydrodynamic enhancement of heat flow, but not a clean T⁸ law.

Three other neglected effects are smaller at 3.0 K:

- **Lattice dispersion.** A sine-shaped ω(k) with the same v and atom density (2.8 × 10²⁸ m⁻³, Debye temperature 109 K) raises C by 4.9%. The mean exponent of C from 2.7 to 3.3 K becomes 3.1. Bismuth has two atoms per primitive cell, so its acoustic branches end at a smaller wave number. With that cut-off C rises by about 8.5%, and the ideal κ at fixed l_N by about 3%.
- **Unequal sound speeds.** Branches sharing one drift and one l_N have heat capacities C_b ∝ v_b⁻³. Their viscosities add to η = (Tl_N/15) Σ C_b/v_b. For speeds of 1100, 1100 and 2200 m/s this lowers the ideal κ by 8.2%, relative to a single speed giving the same total C. The ideal exponent is unchanged.
- **Heat carried by electrons.** With an assumed resistivity of 10⁻⁸ Ω m, the Wiedemann–Franz estimate is 7.3 W/(m K), below 0.1% of the full phonon result. The estimate scales inversely with the resistivity, so a purer crystal with 3 × 10⁻⁹ Ω m would give about 0.25%, still small. Electrons also scatter phonons, which is a further resistive process; its size is not estimated here.

Bismuth is a reasonable setting because the natural element has a single isotope, which removes one source of resistive collisions, and clean crystals can be grown to millimetre size. The speed and atom density used here are rough values: the Debye temperature of real bismuth is near 120 K, which puts C at 3.0 K near 1500 J/(m³ K), so the model value is about 30% too high. The two free paths are assumptions, not measurements, and the resulting κ near 10⁴ W/(m K) should be read as that of a very clean model crystal. Taking l_N independent of frequency also matters: if it followed the law in part (e) with l̄ = 0.20 mm at 3.0 K, low-frequency phonons with long paths would raise the conductivity for normal collisions alone by nearly one half. Real bismuth also has direction-dependent sound speeds, which the model omits. Among the effects calculated here, resistive collisions matter most at 3.3 K, where they cut κ to 51% of its value with normal collisions alone. At 2.7 and 3.0 K wall slip changes κ more than they do.

The result cannot be carried over to a silicon chip at room temperature. There T is not far below the Debye temperature, so C is no longer cubic, and resistive collisions are frequent. A smooth wall is a further exception: if it reflects phonons without removing axial momentum, the no-slip condition and the R² law both fail.

The numerical output below lists most of the values used here. Refining the kinetic calculation at 3.0 K changes κ by about 0.0005%, so the uncertainty lies in the model and its inputs.

Calculated quantities

```
INPUTS: rough bismuth-like rod
Reference temperature: 3.0 K; sound speed: 1200 m/s
Rod radius: 2.0 mm
Normal path at 3 K: 0.20 mm
Resistive path at 3 K: 100 mm
Resistive activation temperature: 40 K
Atom density: 2.80e+28 m^-3
TESTS OF THE IDEAL LAW
Heat capacity at 3 K: 1911.1 J/(m^3 K)
Viscosity at 3 K: 6.3704e-05 Pa s
Conductivity, direct/derived: 1.000002
Exponent from distributions: 8.00000
Exponent, frequency-dependent path: 8.00000
Average path / path at thermal frequency: 0.12665
KINETIC EQUATION, NORMAL COLLISIONS ONLY
l_N/R = 0.02: kinetic/ideal = 1.0468
l_N/R = 0.04: kinetic/ideal = 1.0938
l_N/R = 0.08: kinetic/ideal = 1.1889
Extrapolated kinetic/ideal at l_N/R = 0: 1.00006
First-order slip coefficient: 2.327
Exponent, l_N/R from 0.04 to 0.02: 7.683
Exponent, l_N/R from 0.08 to 0.04: 7.398
Long-path limit L/R: 1.9993
Resistive test at a^2 = 0.50: kinetic 0.9216, formula 0.9233
EXAMPLE: conductivities in W/(m K)
T = 2.7 K: C = 1393.2 J/(m^3 K), l_N = 0.3387 mm, l_R = 439.9 mm
  ideal L = 7.381 mm; ideal kappa = 4113
  kinetic kappa: normal only 5783; with resistive 5630
T = 3.0 K: C = 1911.1 J/(m^3 K), l_N = 0.2000 mm, l_R = 100.0 mm
  ideal L = 12.500 mm; ideal kappa = 9556
  kinetic kappa: normal only 11820; with resistive 9963
T = 3.3 K: C = 2543.7 J/(m^3 K), l_N = 0.1242 mm, l_R = 29.8 mm
  ideal L = 20.131 mm; ideal kappa = 20483
  kinetic kappa: normal only 23478; with resistive 12062
Ideal conductivity ratio, 3.3 K / 3.0 K: 2.1436
Exponent 2.7-3.3 K, ideal: 8.000
Exponent 2.7-3.3 K, normal only: 6.982
Exponent 2.7-3.3 K, with resistive: 3.797
Main ideal kappa at 3 K: 5.9641e+12 eV/(s A K)
NEGLECTED EFFECTS AND NUMERICAL ERROR
Temperature where l_N = R: 1.893 K
a^2 at 3 K: 1.000; no-slip factor: 0.8578
Debye temperature of model: 108.5 K
Sine-dispersion change of C at 3 K: 4.92 %
Sine-dispersion exponent of C: 3.105
Branch speeds tested: 1100, 1100, 2200 m/s
Unequal-speed change of kappa: -8.16 %
Assumed electrical resistivity: 1.0e-08 ohm m
Electronic conductivity estimate: 7.33 W/(m K)
Finer kinetic mesh shift at 3 K: -0.00052 %
```
